# Trimethylaluminium on silanol and silane: kinetic or thermodynamic selectivity?: test program

```python
# Result under test: trimethylaluminium (TMA) prefers Si-OH to Si-H for kinetic
# reasons: in one pulse the Si-H coverage stays far below its equilibrium value.
# Reactions: cluster-H + Al(CH3)3 -> cluster-Al(CH3)2 + CH4,
# with cluster-H = H3SiOH or SiH4. Energies are relative to separated reactants.
# Geometries: HF/3-21G on CH3AlH2 models; spectator H on Al then become CH3.
# Energies: frozen-core MP2 on the full TMA clusters, 6-31G* on the reacting part
# and 3-21G on the two spectator methyl groups (atom labels ending in 1).
import os
import time
START = time.perf_counter()
os.environ.setdefault("OMP_NUM_THREADS", "1")
os.environ.setdefault("OPENBLAS_NUM_THREADS", "1")
from functools import lru_cache
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from pyscf import gto, scf, mp, lib

lib.num_threads(1)
BOHR = const.physical_constants["Bohr radius"][0] * 1e10      # angstrom
HARTREE = const.physical_constants["Hartree energy in eV"][0]  # eV
MASS = {"H": 1.008, "C": 12.011, "O": 15.999, "Al": 26.982, "Si": 28.085}
RADIUS = {"H": 0.31, "C": 0.76, "O": 0.66, "Al": 1.21, "Si": 1.11}
ROW = {"H": 0, "C": 1, "O": 1, "Al": 2, "Si": 2}
CORE = {"H": 0, "C": 1, "O": 1, "Al": 5, "Si": 5}
BADGER = [[-0.244, 0.352, 0.660], [0.352, 1.085, 1.522], [0.660, 1.522, 2.068]]
BEND = {"H": 0.02, "C": 0.16, "O": 0.06, "Al": 0.07, "Si": 0.08}
THREE, PAIR = (0, 120, 240), (90, 270)


def unit(v):
    return v / np.linalg.norm(v)


def vec(*v):
    return np.array(v, float)


def element(label):
    return label.rstrip("1")


# ---------- electronic structure ----------
@lru_cache(maxsize=None)
def orbital_basis(name, atom):
    return gto.basis.load(name, atom)


@lru_cache(maxsize=None)
def fitting_basis(atom, small):
    """Coulomb-and-exchange fitting set, cut to the useful angular momenta."""
    top = (1 if atom == "H" else 2) + (0 if small else 1)
    return [b for b in gto.basis.load("def2-svp-jkfit", atom) if b[0] <= top]


def molecule(symbols, x, basis):
    atoms = list(zip(symbols, np.reshape(x, (-1, 3)).tolist()))
    return gto.M(atom=atoms, unit="Bohr", basis=basis, verbose=0)


def model_gradient(symbols, x, guess=None, forces=True):
    kinds = set(symbols)
    mol = molecule(symbols, x, {s: orbital_basis("3-21g", s) for s in kinds})
    mf = scf.RHF(mol).density_fit(auxbasis={s: fitting_basis(s, True) for s in kinds})
    mf.conv_tol = 1e-7
    energy = mf.kernel(dm0=guess)
    assert mf.converged
    grad = np.asarray(mf.nuc_grad_method().kernel()).ravel() if forces else None
    return energy, grad, np.array(mf.make_rdm1())


def final_energy(symbols, x):
    """HF and frozen-core MP2 energies (hartree) with density fitting."""
    kinds = set(symbols)
    basis = {s: orbital_basis("3-21g" if s.endswith("1") else "6-31g*", element(s))
             for s in kinds}
    fit = {s: fitting_basis(element(s), s.endswith("1")) for s in kinds}
    mol = molecule(symbols, x, basis)
    mf = scf.RHF(mol).density_fit(auxbasis=fit)
    mf.conv_tol = 1e-6
    e_hf = mf.kernel()
    assert mf.converged
    core, occ = sum(CORE[element(s)] for s in symbols), mol.nelectron // 2
    c_occ, c_vir = mf.mo_coeff[:, core:occ], mf.mo_coeff[:, occ:]
    e_occ, e_vir = mf.mo_energy[core:occ], mf.mo_energy[occ:]
    parts = []
    for block in mf.with_df.loop():
        full = lib.unpack_tril(np.asarray(block))
        half = np.tensordot(full, c_occ, axes=(1, 0))          # L, q, i
        parts.append(np.tensordot(half, c_vir, axes=(1, 0)))   # L, i, a
    b = np.concatenate(parts)
    n_occ, n_vir = len(e_occ), len(e_vir)
    flat, corr = b.reshape(len(b), -1), 0.0
    for i in range(n_occ):
        v = (b[:, i, :].T @ flat).reshape(n_vir, n_occ, n_vir)
        gap = (e_occ[i] + e_occ[None, :, None] - e_vir[:, None, None]
               - e_vir[None, None, :])
        corr += np.sum(v * (2 * v - v.transpose(2, 1, 0)) / gap)
    return np.array([e_hf, e_hf + corr])


# ---------- geometry optimisation ----------
def start_hessian(symbols, x):
    """Valence force field used only as a first guess of the curvature."""
    r, n = x.reshape(-1, 3), len(symbols)
    hess, bonded = 0.008 * np.eye(3 * n), [[] for _ in symbols]
    for i in range(n):
        for j in range(i):
            d = r[i] - r[j]
            dist = np.linalg.norm(d)
            if dist * BOHR < 1.3 * (RADIUS[symbols[i]] + RADIUS[symbols[j]]):
                bonded[i].append(j)
                bonded[j].append(i)
                row = np.zeros((n, 3))
                row[i], row[j] = d / dist, -d / dist
                shift = BADGER[ROW[symbols[i]]][ROW[symbols[j]]]
                k = 1.734 / (dist - shift) ** 3
                hess += k * np.outer(row.ravel(), row.ravel())
    for j in range(n):
        for i in bonded[j]:
            for k in bonded[j]:
                if k < i:
                    a, c = r[i] - r[j], r[k] - r[j]
                    la, lc = np.linalg.norm(a), np.linalg.norm(c)
                    a, c = a / la, c / lc
                    cosine = a @ c
                    sine = max(np.sqrt(max(0.0, 1 - cosine**2)), 0.3)
                    row = np.zeros((n, 3))
                    row[i] = (cosine * a - c) / (la * sine)
                    row[k] = (cosine * c - a) / (lc * sine)
                    row[j] = -row[i] - row[k]
                    hess += BEND[symbols[j]] * np.outer(row.ravel(), row.ravel())
    return hess


def internal_modes(hess, x):
    """Eigenmodes with rigid translation and rotation moved out of the way."""
    r = x.reshape(-1, 3) - x.reshape(-1, 3).mean(axis=0)
    rigid = [np.tile(e, len(r)) for e in np.eye(3)]
    rigid += [np.cross(e, r).ravel() for e in np.eye(3)]
    q = np.linalg.qr(np.array(rigid).T)[0]
    p = np.eye(len(x)) - q @ q.T
    return np.linalg.eigh(p @ hess @ p + q @ q.T)


def transfer_vector(x):
    """Gradient of r(X-H) - r(H-C); atoms 1, 3, 2 are X, H, C."""
    r, d = x.reshape(-1, 3), np.zeros((len(x) // 3, 3))
    u, w = unit(r[3] - r[1]), unit(r[3] - r[2])
    d[1], d[2], d[3] = -u, w, u - w
    return unit(d.ravel())


def optimise(symbols, x, saddle=False, max_steps=16, tol=9e-4):
    """Returns the last point with known forces and the corrected structure x."""
    e, g, dm = model_gradient(symbols, x)
    hess, trust = start_hessian(symbols, x), 0.4 if saddle else 0.5
    if saddle:                       # true curvature for the moving hydrogen
        for col in (9, 10):
            moved = x.copy()
            moved[col] += 0.03
            column = (model_gradient(symbols, moved, dm)[1] - g) / 0.03
            hess[:, col] = hess[col, :] = column
    for step in range(max_steps):
        w, v = internal_modes(hess, x)
        scale, pick = np.maximum(np.abs(w), 0.01), 0
        if saddle:
            if w[0] > -0.01:
                pick = int(np.argmax(np.abs(v.T @ transfer_vector(x))))
            scale[pick] = -max(abs(w[pick]), 0.03)
        gv = v.T @ g
        residual = 0.5 * np.sum(gv**2 / np.abs(scale))
        s = -v @ (gv / scale)
        s *= min(1.0, trust / np.linalg.norm(s))
        if residual < tol:
            break
        e_new, g_new, dm = model_gradient(symbols, x + s, dm)
        y = g_new - g
        if saddle:
            xi, ss = y - hess @ s, s @ s
            xx, xs = max(xi @ xi, 1e-16), xi @ s
            phi = xs**2 / (xx * ss)
            psb = (np.outer(xi, s) + np.outer(s, xi)) / ss - xs * np.outer(s, s) / ss**2
            hess = hess + xs * np.outer(xi, xi) / (xx * ss) + (1 - phi) * psb
        else:
            if y @ s > 1e-7:
                hs = hess @ s
                hess = hess + np.outer(y, y) / (y @ s) - np.outer(hs, hs) / (s @ hs)
            if e_new > e:
                trust *= 0.5
        x, e, g = x + s, e_new, g_new
    final = x + s
    if saddle:
        print(f"saddle search with X = {symbols[1]}: {step} steps, residual "
              f"{residual * HARTREE * 1000:.1f} meV, clock "
              f"{time.perf_counter() - START:.1f} s; coordinates in nm:", flush=True)
        cells = [f"{a} " + " ".join(f"{q:.4f}" for q in r)
                 for a, r in zip(symbols, final.reshape(-1, 3) * BOHR / 10)]
        for k in range(0, len(cells), 3):
            print("  " + "; ".join(cells[k:k + 3]), flush=True)
    return dict(symbols=symbols, x=final, x_known=x, e=e, g=g, residual=residual,
                hess=hess, mode=v[:, pick], dm=dm)


# ---------- starting structures (angstrom) ----------
def umbrella(center, axis, toward, length, alpha, phis):
    a = unit(axis)
    e1 = unit(toward - (toward @ a) * a)
    e2, al = np.cross(a, e1), np.radians(alpha)
    return [center + length * (np.cos(al) * a + np.sin(al) * (
        np.cos(np.radians(p)) * e1 + np.sin(np.radians(p)) * e2)) for p in phis]


def pack(symbols, points):
    return symbols, np.array(points).ravel() / BOHR


X, Y, O3 = vec(1, 0, 0), vec(0, 1, 0), vec(0, 0, 0)


def tetrahedral(center, length):
    return pack([center] + ["H"] * 4,
                [O3, -length * X] + umbrella(O3, X, Y, length, 70.53, THREE))


def four_ring(kind, r_alx, r_alc, r_xc, r_xh, r_hc):
    """Al, X, C, moving H, two spectator H on Al, CH3 hydrogens, rest of cluster."""
    cosine = (r_alx**2 + r_alc**2 - r_xc**2) / (2 * r_alx * r_alc)
    al, xx, c = O3, r_alx * X, r_alc * vec(cosine, np.sqrt(1 - cosine**2), 0)
    u = unit(c - xx)
    along = (r_xh**2 - r_hc**2 + r_xc**2) / (2 * r_xc)
    away = unit(xx - (xx @ u) * u)
    h = xx + along * u + np.sqrt(r_xh**2 - along**2) * away
    points = [al, xx, c, h]
    points += umbrella(al, -unit(xx - al) - unit(c - al), xx - al, 1.60, 60, PAIR)
    axis = -0.65 * unit(al - c) - 0.35 * unit(h - c)
    points += umbrella(c, axis, al - c, 1.085, 71, THREE)
    out = -unit(unit(al - xx) + unit(h - xx))
    if kind == "O":
        si = xx + 1.70 * out
        points += [si] + umbrella(si, out, al - si, 1.48, 70.53, THREE)
        tail = ["Si", "H", "H", "H"]
    else:
        points += umbrella(xx, out, al - xx, 1.49, 72, THREE)
        tail = ["H"] * 3
    return pack(["Al", kind, "C", "H"] + ["H"] * 5 + tail, points)


def methylate(result, al, spectators):
    """Replace the spectator hydrogens on Al by methyl groups."""
    s, r = result["symbols"], result["x"].reshape(-1, 3) * BOHR
    keep = [i for i in range(len(s)) if i not in spectators]
    symbols, points = [s[i] for i in keep], [r[i] for i in keep]
    obstacles = [r[i] for i in keep if i != al]
    axes = [unit(r[i] - r[al]) for i in spectators]
    carbons = [r[al] + 1.97 * a for a in axes]
    for n, (a, c) in enumerate(zip(axes, carbons)):
        side = np.eye(3)[int(np.argmin(np.abs(a)))]
        others = np.array(obstacles + [q for m, q in enumerate(carbons) if m != n])
        best = (-1.0, None)
        for turn in range(0, 120, 10):
            hs = umbrella(c, a, side, 1.09, 69, [p + turn for p in THREE])
            near = min(np.linalg.norm(others - q, axis=1).min() for q in hs)
            if near > best[0] + 1e-6:
                best = (near, hs)
        symbols += ["C1", "H1", "H1", "H1"]
        points += [c] + best[1]
        obstacles += best[1]
    return pack(symbols, points)


ts_oh = optimise(*four_ring("O", 1.88, 2.12, 2.55, 1.25, 1.45), saddle=True)
ts_h = optimise(*four_ring("Si", 2.65, 2.17, 3.15, 1.72, 1.47), saddle=True)
methane = optimise(*tetrahedral("C", 1.083))
silane = optimise(*tetrahedral("Si", 1.487))
alane = optimise(*pack(["Al", "C"] + ["H"] * 5, [O3, 1.97 * X]
                 + umbrella(O3, -X, Y, 1.60, 60, PAIR)
                 + umbrella(1.97 * X, X, Y, 1.087, 69, THREE)))
o_pos = 1.67 * X
silanol = optimise(*pack(["Si", "O", "H", "H", "H", "H"],
                   [O3, o_pos, o_pos + 0.96 * unit(vec(0.55, 0.83, 0))]
                   + umbrella(O3, -X, -Y, 1.48, 70.53, THREE)))
bent = vec(np.cos(np.pi / 9), np.sin(np.pi / 9), 0)
prod_oh = optimise(*pack(["Al", "O", "Si"] + ["H"] * 5,
                   [1.69 * bent, O3, -1.65 * X]
                   + umbrella(1.69 * bent, bent, Y, 1.59, 60, PAIR)
                   + umbrella(-1.65 * X, -X, Y, 1.48, 70.53, THREE)))
prod_h = optimise(*pack(["Al", "Si"] + ["H"] * 5, [O3, -2.50 * X]
                  + umbrella(O3, X, Y, 1.60, 60, PAIR)
                  + umbrella(-2.50 * X, -X, Y, 1.49, 70.53, THREE)))
everything = [methane, silane, alane, silanol, prod_oh, prod_h, ts_oh, ts_h]
worst = max(s["residual"] for s in everything) * HARTREE
assert worst < 0.027, [s["residual"] for s in everything]

# ---------- tests of the electronic-structure tools ----------
rng = np.random.default_rng(1)
direction = unit(rng.normal(size=len(silane["x"])))
bumped = silane["x"] + 0.1 * direction
slope = model_gradient(silane["symbols"], bumped)[1] @ direction
e_up, e_dn = [model_gradient(silane["symbols"], bumped + h * direction,
                             forces=False)[0] for h in (0.02, -0.02)]
assert abs((e_up - e_dn) / 0.04 - slope) < 2e-4

exact = scf.RHF(molecule(silanol["symbols"], silanol["x_known"], "3-21g"))
exact.kernel()
g_error = np.asarray(exact.nuc_grad_method().kernel()).ravel() - silanol["g"]
w, v = internal_modes(silanol["hess"], silanol["x_known"])
fit_geometry = 0.5 * np.sum((v.T @ g_error)**2 / np.maximum(abs(w), 0.01)) * HARTREE
assert fit_geometry < 0.03, fit_geometry

saddle_data = {}
for name, ts in (("OH", ts_oh), ("H", ts_h)):
    mode, shift = ts["mode"], 0.1
    e_moved = model_gradient(ts["symbols"], ts["x_known"] + shift * mode,
                             ts["dm"], forces=False)[0]
    curvature = 2 * (e_moved - ts["e"] - shift * (ts["g"] @ mode)) / shift**2
    assert curvature < 0, (name, curvature)
    r, m = ts["x"].reshape(-1, 3), mode.reshape(-1, 3)
    open_xh = unit(r[3] - r[1]) @ (m[3] - m[1])
    open_hc = unit(r[3] - r[2]) @ (m[3] - m[2])
    assert open_xh * open_hc < 0          # one bond breaks while the other forms
    mass = sum(MASS[s] * (q @ q) for s, q in zip(ts["symbols"], m))
    k_si = -curvature * HARTREE * const.e / (BOHR * 1e-10)**2
    omega = np.sqrt(k_si / (mass * const.atomic_mass))
    dist = [np.linalg.norm(r[i] - r[j]) * BOHR / 10
            for i, j in ((0, 1), (1, 3), (3, 2), (0, 2))]
    saddle_data[name] = (omega, dist)
print(f"geometries finished, clock {time.perf_counter() - START:.1f} s", flush=True)

# ---------- energies of the full TMA clusters ----------
tma = methylate(alane, 0, (2, 3))
E = {"tma": final_energy(*tma)}
for key, s in (("ch4", methane), ("sih4", silane), ("sioh", silanol)):
    E[key] = final_energy(s["symbols"], s["x"])
E["p_oh"] = final_energy(*methylate(prod_oh, 0, (3, 4)))
E["p_h"] = final_energy(*methylate(prod_h, 0, (2, 3)))
E["ts_oh"] = final_energy(*methylate(ts_oh, 0, (4, 5)))
E["ts_h"] = final_energy(*methylate(ts_h, 0, (4, 5)))

reference = scf.RHF(molecule(silanol["symbols"], silanol["x"], "6-31g*")).run()
e_ref = reference.e_tot + mp.MP2(reference, frozen=6).kernel()[0]
fit_error = abs(e_ref - E["sioh"][1]) * HARTREE
assert fit_error < 0.05, fit_error

dE_oh = (E["p_oh"] + E["ch4"] - E["sioh"] - E["tma"]) * HARTREE
dE_h = (E["p_h"] + E["ch4"] - E["sih4"] - E["tma"]) * HARTREE
bar_oh = (E["ts_oh"] - E["sioh"] - E["tma"]) * HARTREE
bar_h = (E["ts_h"] - E["sih4"] - E["tma"]) * HARTREE

# ---------- pulse kinetics and equilibrium ----------
T, p_torr, pulse, site_nm2, methane_ratio, soft_cm = 500.0, 0.1, 1.0, 0.2, 1.0, 100.0
kT = const.k * T
kT_eV, p = kT / const.e, p_torr * const.torr
m_tma = sum(MASS[element(s)] for s in tma[0]) * const.atomic_mass
hits = site_nm2 * 1e-18 * p / np.sqrt(2 * np.pi * m_tma * kT)


def activated(barrier):
    return np.exp(-max(barrier, 0.0) / kT_eV)


u_min = np.sqrt(2 * 0.3 / kT_eV)          # speed threshold for a 0.3 eV barrier
integral = quad(lambda u: u * np.exp(-u * u / 2), u_min, u_min + 12, epsabs=0)[0]
flux = p / kT * np.sqrt(kT / m_tma) / np.sqrt(2 * np.pi) * integral
assert abs(flux * site_nm2 * 1e-18 / (hits * activated(0.3)) - 1) < 1e-6


def external(symbols, x, sigma):
    """Translational (per volume) times rotational partition function; moments."""
    m = np.array([MASS[element(s)] for s in symbols]) * const.atomic_mass
    r = x.reshape(-1, 3) * BOHR * 1e-10
    r = r - m @ r / m.sum()
    tensor = np.sum(m * np.sum(r * r, axis=1)) * np.eye(3) - (r.T * m) @ r
    moments = np.linalg.eigvalsh(tensor)
    q_rot = np.sqrt(np.pi * np.prod(2 * moments * kT / const.hbar**2)) / sigma
    return (2 * np.pi * m.sum() * kT / const.h**2)**1.5 * q_rot, q_rot, moments


q_tma = external(*tma, 3)[0]
q_ch4, rot_ch4, mom_ch4 = external(methane["symbols"], methane["x"], 12)
J = np.arange(200)
levels = const.hbar**2 * J * (J + 1) / (2 * mom_ch4.mean())
assert abs(np.sum((2 * J + 1)**2 * np.exp(-levels / kT)) / 12 / rot_ch4 - 1) < 0.02

q_soft = 1 / (1 - np.exp(-const.h * const.c * soft_cm * 100 / kT))
tst_front = p / const.h * q_soft**5 / q_tma
entropy_cost = kT_eV * np.log(q_tma / q_ch4)


def equilibrium(dE):
    ratio = np.exp(-(dE + entropy_cost) / kT_eV) / methane_ratio
    return ratio / (1 + ratio)


def covered(rate):
    return -np.expm1(-rate * pulse)


fast_oh, fast_h = hits * activated(bar_oh[1]), hits * activated(bar_h[1])
tst_oh = tst_front * np.exp(-bar_oh[1] / kT_eV)
tst_h = tst_front * np.exp(-bar_h[1] / kT_eV)
inner_limit = kT_eV * np.log(kT * pulse / const.h)
eq_oh, eq_h = equilibrium(dE_oh[1]), equilibrium(dE_h[1])
shortfall = np.log10(eq_h / covered(fast_h))
swapped = min(covered(fast_oh), eq_h)
wigner = {n: 1 + (const.hbar * d[0] / kT)**2 / 24 for n, d in saddle_data.items()}


def show(label, value, unit_name="", fmt=".3f"):
    print(f"{label}: {value:{fmt}} {unit_name}".rstrip())


print("energies relative to separated reactants")
for label, pair in (("reaction energy Si-OH", dE_oh), ("reaction energy Si-H", dE_h),
                    ("saddle energy Si-OH", bar_oh), ("saddle energy Si-H", bar_h)):
    print(f"{label}: HF {pair[0]:.3f} eV, MP2 {pair[1]:.3f} eV")
show("MP2 reaction-energy gap (Si-H minus Si-OH)", dE_h[1] - dE_oh[1], "eV")
show("MP2 saddle-energy gap (Si-H minus Si-OH)", bar_h[1] - bar_oh[1], "eV")
for n, (omega, d) in saddle_data.items():
    print(f"saddle Si-{n}: Al-X {d[0]:.4f}, X-H {d[1]:.4f}, H-C {d[2]:.4f}, "
          f"Al-C {d[3]:.4f} nm")
    show(f"saddle Si-{n} imaginary wavenumber, estimate",
         omega / (2 * np.pi * const.c * 100), "cm^-1", ".0f")
    show(f"Wigner tunnelling factor Si-{n}", wigner[n], "", ".2f")
show("largest residual before last correction step", worst * 1000, "meV", ".1f")
show("fitting error in silanol geometry energy", fit_geometry * 1000, "meV", ".2f")
show("fitting error in silanol MP2 energy", fit_error * 1000, "meV", ".2f")
show("temperature", T, "K", ".0f")
show("thermal energy kT", kT_eV, "eV", ".4f")
show("TMA pressure", p_torr, "Torr", ".2f")
show("pulse length", pulse, "s", ".1f")
show("area per site", site_nm2, "nm^2", ".2f")
show("methane/TMA pressure ratio", methane_ratio, "", ".1f")
show("assumed soft-mode wavenumber", soft_cm, "cm^-1", ".0f")
show("TMA hits per site", hits, "s^-1", ".3e")
show("TST prefactor per site", tst_front, "s^-1", ".3e")
show("fastest rate Si-OH", fast_oh, "s^-1", ".3e")
show("fastest rate Si-H", fast_h, "s^-1", ".3e")
show("TST rate Si-OH", tst_oh, "s^-1", ".3e")
show("TST rate Si-H", tst_h, "s^-1", ".3e")
show("largest inner barrier crossed within the pulse", inner_limit, "eV")
show("greatest harmless depth of silanol adduct", inner_limit - bar_oh[1], "eV")
show("pulse coverage Si-OH, fastest rate", covered(fast_oh), "", ".3e")
show("pulse coverage Si-H, fastest rate", covered(fast_h), "", ".3e")
show("pulse coverage Si-OH, TST rate", covered(tst_oh), "", ".3e")
show("pulse coverage Si-H, TST rate", covered(tst_h), "", ".3e")
show("external-entropy cost charged to products", entropy_cost, "eV")
show("equilibrium coverage Si-OH", eq_oh, "", ".3e")
show("equilibrium coverage Si-H", eq_h, "", ".3e")
show("Si-H shortfall below equilibrium", shortfall, "decades", ".1f")
show("Si-H coverage if it had the silanol barrier", swapped, "", ".3e")

assert bar_h[1] > bar_oh[1] and bar_h[0] > bar_oh[0]
assert shortfall > 3                      # kinetics, not equilibrium, keeps Si-H bare
print("done: every assertion held")
```

Running it gives:

```
saddle search with X = O: 2 steps, residual 12.5 meV, clock 16.6 s; coordinates in nm:
  Al 0.0037 -0.0066 0.0000; O 0.1858 -0.0055 0.0000; C 0.0457 0.2121 0.0000
  H 0.1508 0.1098 -0.0000; H -0.0589 -0.0531 0.1396; H -0.0589 -0.0531 -0.1396
  H -0.0632 0.2240 0.0000; H 0.0787 0.2671 0.0882; H 0.0787 0.2671 -0.0882
  Si 0.3230 -0.1043 0.0000; H 0.2747 -0.2450 -0.0000; H 0.4055 -0.0815 -0.1210
  H 0.4055 -0.0815 0.1210
saddle search with X = Si: 4 steps, residual 6.4 meV, clock 24.4 s; coordinates in nm:
  Al -0.0056 0.0044 -0.0000; Si 0.2706 -0.0138 -0.0000; C 0.0254 0.2225 -0.0000
  H 0.1265 0.1135 0.0000; H -0.0501 -0.0422 0.1451; H -0.0501 -0.0422 -0.1451
  H -0.0815 0.2445 -0.0000; H 0.0673 0.2689 0.0886; H 0.0673 0.2689 -0.0886
  H 0.2775 -0.1627 -0.0000; H 0.3428 0.0346 -0.1213; H 0.3428 0.0346 0.1213
geometries finished, clock 30.7 s
energies relative to separated reactants
reaction energy Si-OH: HF -2.161 eV, MP2 -2.166 eV
reaction energy Si-H: HF -0.170 eV, MP2 -0.204 eV
saddle energy Si-OH: HF 0.389 eV, MP2 -0.225 eV
saddle energy Si-H: HF 2.493 eV, MP2 1.725 eV
MP2 reaction-energy gap (Si-H minus Si-OH): 1.962 eV
MP2 saddle-energy gap (Si-H minus Si-OH): 1.950 eV
saddle Si-OH: Al-X 0.1821, X-H 0.1206, H-C 0.1466, Al-C 0.2227 nm
saddle Si-OH imaginary wavenumber, estimate: 982 cm^-1
Wigner tunnelling factor Si-OH: 1.33
saddle Si-H: Al-X 0.2768, X-H 0.1923, H-C 0.1487, Al-C 0.2203 nm
saddle Si-H imaginary wavenumber, estimate: 938 cm^-1
Wigner tunnelling factor Si-H: 1.30
largest residual before last correction step: 12.5 meV
fitting error in silanol geometry energy: 0.03 meV
fitting error in silanol MP2 energy: 5.55 meV
temperature: 500 K
thermal energy kT: 0.0431 eV
TMA pressure: 0.10 Torr
pulse length: 1.0 s
area per site: 0.20 nm^2
methane/TMA pressure ratio: 1.0
assumed soft-mode wavenumber: 100 cm^-1
TMA hits per site: 3.701e+04 s^-1
TST prefactor per site: 2.007e-01 s^-1
fastest rate Si-OH: 3.701e+04 s^-1
fastest rate Si-H: 1.509e-13 s^-1
TST rate Si-OH: 3.710e+01 s^-1
TST rate Si-H: 8.188e-19 s^-1
largest inner barrier crossed within the pulse: 1.292 eV
greatest harmless depth of silanol adduct: 1.516 eV
pulse coverage Si-OH, fastest rate: 1.000e+00
pulse coverage Si-H, fastest rate: 1.509e-13
pulse coverage Si-OH, TST rate: 1.000e+00
pulse coverage Si-H, TST rate: 8.188e-19
external-entropy cost charged to products: 0.396 eV
equilibrium coverage Si-OH: 1.000e+00
equilibrium coverage Si-H: 1.138e-02
Si-H shortfall below equilibrium: 10.9 decades
Si-H coverage if it had the silanol barrier: 1.138e-02
done: every assertion held
```
